# Appendix: Joule and Peltier heat in a planar contact

A current that passes between a thin film and a metal electrode lying on it releases Joule heat and releases or absorbs Peltier heat. This appendix derives how both are distributed along the contact, and at which currents the contact as a whole absorbs heat.

## Premises and conventions

1. The film has sheet resistance $R_s$. It meets the metal over a contact of width $w$ and length $L$. The coordinate $x$ runs from the leading edge, $x=0$, into the contact, and nothing varies across the width.
2. The metal is an equipotential, taken as zero. The film's electrochemical potential, expressed as a voltage $V(x)$, is uniform across the film thickness.
3. The interface is ohmic: the current density from film to metal is $j=V/\rho_c$, with a constant specific contact resistivity $\rho_c$.
4. Film, interface and metal are held at one temperature $T$. Heat conduction and Thomson heat therefore vanish.
5. The Peltier coefficients $\Pi_s$ of the film and $\Pi_m$ of the metal are uniform. A Peltier coefficient is the heat flux per unit electric current at uniform temperature.

The total current $I$ is positive when it flows from the film into the metal. Heat released is positive: it must be removed to hold the temperature at $T$. Heat absorbed is negative.

## Current distribution

Let $I_s(x)$ be the current in the film in the $+x$ direction. Ohm's law in the sheet and conservation of charge give

$$\frac{dV}{dx}=-\frac{R_s}{w}I_s,\qquad \frac{dI_s}{dx}=-wj=-\frac{w}{\rho_c}V .$$

Differentiating the second equation and inserting the first yields

$$\frac{d^2I_s}{dx^2}=\frac{I_s}{L_T^2},\qquad L_T=\sqrt{\frac{\rho_c}{R_s}} .$$

The full current enters at the leading edge, $I_s(0)=I$, and none remains at the far end, $I_s(L)=0$. Hence

$$I_s(x)=I\,\frac{\sinh[(L-x)/L_T]}{\sinh(L/L_T)} .$$

A long contact is the limit $L/L_T\to\infty$ at fixed $x$, in which

$$I_s=I e^{-x/L_T},\qquad j=\frac{I}{wL_T}e^{-x/L_T}.$$

With $V=\rho_c j$, the contact resistance follows as

$$R_c=\frac{V(0)}{I}=\frac{\rho_c}{wL_T}=\frac{R_sL_T}{w},\qquad V(x)=IR_c e^{-x/L_T}.$$

The long-contact limit is used from here on.

## Heat released per unit length

At uniform temperature, the energy flux in a conductor is the electric current multiplied by the sum of electrochemical voltage and Peltier coefficient. Let the metal carry the collected current $I-I_s$ in the $+x$ direction. The energy flux through a cross-section of film and metal is then

$$U(x)=(V+\Pi_s)I_s+\Pi_m(I-I_s).$$

In the steady state, the heat released per unit length is $h=-dU/dx$. With $\Pi=\Pi_s-\Pi_m$,

$$h=-I_s\frac{dV}{dx}-V\frac{dI_s}{dx}-\Pi\frac{dI_s}{dx}.$$

The first term equals $I_s^2R_s/w$, the Joule heat of the sheet. The second equals $wj^2\rho_c$, the Joule heat of the interface. The third equals $w\Pi j$, the Peltier heat. Inserting the exponentials gives

$$h_{\rm sheet}=h_{\rm int}=\frac{I^2R_c}{L_T}e^{-2x/L_T},\qquad h_P=\frac{\Pi I}{L_T}e^{-x/L_T}.$$

The two Joule terms are thus equal at every $x$, and not merely in total. Integration over $x$ from 0 to infinity gives

$$Q_{\rm sheet}=Q_{\rm int}=\tfrac12I^2R_c,\qquad Q_P=\Pi I .$$

The part released between the edge and a depth $X$ is $1-e^{-2X/L_T}$ of the Joule heat and $1-e^{-X/L_T}$ of the Peltier heat. The Joule heat is therefore concentrated closer to the edge.

## Peltier coefficient of a non-degenerate film

Consider a film that conducts by holes in one isotropic parabolic band with edge $E_v$ and Fermi level $E_F$. Let $\varepsilon\ge0$ be the kinetic energy of a hole, $f_0$ the equilibrium hole occupation and $\tau\propto\varepsilon^{r}$ the relaxation time, with $r>-5/2$. In a weak electric field $F$ along $x$, the Boltzmann equation in the relaxation-time approximation gives the change in occupation

$$\delta f=-qF\tau v_x\frac{\partial f_0}{\partial\varepsilon},$$

where $q$ is the elementary charge and $v_x$ the hole velocity along $x$. The current carried by holes of energy $\varepsilon$ is weighted by the density of states, proportional to $\varepsilon^{1/2}$, by the directional average of $v_x^2$, proportional to $\varepsilon$, and by $\tau$. For a non-degenerate film, $-\partial f_0/\partial\varepsilon\propto e^{-\varepsilon/kT}$. The mean kinetic energy in the current is therefore

$$\langle\varepsilon\rangle=\frac{\int_0^\infty\varepsilon^{r+5/2}e^{-\varepsilon/kT}d\varepsilon}{\int_0^\infty\varepsilon^{r+3/2}e^{-\varepsilon/kT}d\varepsilon}
=kT\,\frac{\Gamma(r+7/2)}{\Gamma(r+5/2)}=\left(r+\tfrac52\right)kT .$$

The heat carried by a hole is its energy measured from the Fermi level, $E_F-E_v+\varepsilon$. Dividing its mean by the charge gives

$$\Pi_s=\frac{E_F-E_v+(r+\frac52)kT}{q}.$$

For electrons in a conduction band with edge $E_c$, the same steps with charge $-q$ give $\Pi_s=-[E_c-E_F+(r+\frac52)kT]/q$. The current direction that cools the contact is then reversed. By the Kelvin relation, $\Pi=T\,\Delta S$, where $\Delta S$ is the Seebeck coefficient of the film minus that of the metal.

## Net cooling

Take $\Pi>0$ and a current of magnitude $i$ flowing from the metal into the film, so that $I=-i$. The total heat is

$$Q=i^2R_c-\Pi i=R_c\left(i-\frac{\Pi}{2R_c}\right)^2-\frac{\Pi^2}{4R_c}.$$

The contact absorbs net heat for $0<i<\Pi/R_c$. The greatest absorption is $\Pi^2/(4R_c)$, reached at $i=\Pi/(2R_c)$. At the upper limit $i=\Pi/R_c$ the edge voltage has magnitude $iR_c=\Pi$, so using the whole cooling range requires the ohmic law of premise 3 up to that voltage.

The local balance is

$$h(x)=\frac{i}{L_T}e^{-x/L_T}\left(2iR_ce^{-x/L_T}-\Pi\right).$$

For $i\le\Pi/(2R_c)$, heat is absorbed at every $x>0$. For a larger current, heat is released between the edge and

$$x_0=L_T\ln\frac{2iR_c}{\Pi},$$

and absorbed beyond $x_0$. Between $\Pi/(2R_c)$ and $\Pi/R_c$, a heated edge thus coexists with net cooling of the contact.

A line cell with two identical contacts passes the same current into the film at one and out at the other. Their heats are $i^2R_c-\Pi i$ and $i^2R_c+\Pi i$. The Peltier terms cancel in the sum and make a difference of $2\Pi i$ between the contacts.

## Numerical illustration: TiN on a Ge₂Sb₂Te₅ line

Consider a model line cell with two long TiN contacts at 300 K, carrying 200 nA. All parameters of the stack are assumed:

- film: hole conduction, thickness $t$ = 20 nm, width 100 nm, sheet resistance 3 × 10⁵ Ω per square;
- interface: specific contact resistivity 10⁻⁴ Ω cm²;
- Peltier coefficient: $E_F-E_v$ = 0.1 eV, $r=-1/2$ and $\Pi_m=0$.

The factor $e^{-(E_F-E_v)/kT}$ = 0.021 bounds the hole occupation at the band edge, in keeping with the non-degenerate form. The formulas give

- $L_T$ = 183 nm and $R_c$ = 5.48 × 10⁵ Ω;
- $\Pi$ = 152 mV;
- an upper current limit for net cooling $\Pi/R_c$ = 277 nA;
- a greatest net absorption $\Pi^2/(4R_c)$ = 10.5 nW, at 138 nA.

For an isotropic film, the resistance-area product of a path through its full thickness is $R_st^2=\rho_c(t/L_T)^2$, here 0.012 of $\rho_c$. Premise 2 neglects this contribution.

| Heat released (nW) | Current from TiN into film | Current from film into TiN |
|---|---:|---:|
| Joule, sheet | 11.0 | 11.0 |
| Joule, interface | 11.0 | 11.0 |
| Peltier | −30.3 | 30.3 |
| Net | −8.43 | 52.2 |

The chosen current lies between $\Pi/(2R_c)$ and $\Pi/R_c$. In the model, the contact where current enters the film therefore releases heat over its first 67.1 nm, absorbs heat farther in, and absorbs 8.43 nW in total.